# Strain Landau model: where do the phases coexist, and why does a twin wall split in two?

**Question.** I am modelling a bar in an In–Tl setting by a single strain $e(x)$ with free-energy density

$$F=\frac A2e^2-\frac B4e^4+\frac C6e^6+\frac g2\left(\frac{de}{dx}\right)^2,\qquad B,C,g>0 .$$

Austenite is $e=0$, and the two martensite variants are $e=\pm e_m$. At which $A$ do the phases coexist, and up to which $A$ does martensite persist? What are the profiles of the austenite–martensite interface and of the twin wall between the variants? Why should the twin wall turn into two interfaces near coexistence?

---

**Answer.**

## Premises

The bar is infinite, static and free of applied stress. Its displacement $v(x)$ depends on one coordinate, and $e=dv/dx$. The energy is the one you wrote, with $A$ uniform along the bar. Primes on $e$ mean $d/dx$, and $f(e)$ is the part of $F$ without the gradient term.

## 1. Uniform phases

Stationary uniform strains satisfy

$$\frac{df}{de}=e\,(A-Be^2+Ce^4)=0 .$$

Besides $e=0$, this gives

$$e_\pm^2=\frac{B}{2C}(1\pm r),\qquad r=\sqrt{1-\frac{4AC}{B^2}} .$$

To classify them, take the second derivative and eliminate $A=Be^2-Ce^4$:

$$\frac{d^2f}{de^2}=A-3Be^2+5Ce^4=2e^2(2Ce^2-B)=\pm2Br\,e_\pm^2 .$$

The upper sign is a minimum for $r>0$, so the martensite strain is

$$e_m^2=\frac{B}{2C}(1+r).$$

For $0<A<B^2/(4C)$ the lower sign gives a real strain too, and it is the maximum separating austenite from martensite. The two meet at $r=0$. For larger $A$ the bracket $A-Be^2+Ce^4$ has no real zero. Hence

$$\boxed{\text{martensite persists up to }A=\frac{B^2}{4C}}$$

At $e=0$ the second derivative is $A$, so austenite is a local minimum for $A>0$.

## 2. Coexistence

Regard $f$ as a cubic in $u=e^2$. Since $df/du=(A-Bu+Cu^2)/2$ vanishes at $u=e_m^2$, the difference $f(e)-f(e_m)$ has a double root there. Call the third root $-s$:

$$f(e)-f(e_m)=\frac C6\,(e^2-e_m^2)^2(e^2+s). \tag{1}$$

Comparing the coefficients of $u^2$ gives $2e_m^2-s=3B/(2C)$, so

$$s=\frac{B}{2C}(2r-1),\qquad e_m^2+s=\frac{3B}{2C}\,r. \tag{2}$$

Setting $e=0$ in (1), where $f(0)=0$, yields

$$f(e_m)=-\frac C6\,e_m^4\,s .$$

The phases have equal energy when $s=0$, which means $r=1/2$. Inserting this in the definitions of $r$ and $e_m$ gives

$$\boxed{A_c=\frac{3B^2}{16C},\qquad e_0^2\equiv e_m^2(A_c)=\frac{3B}{4C}}$$

For $A<A_c$ we have $r>1/2$ and $s>0$, so martensite has the lower energy. Note that $e_0$ is the martensite strain *at coexistence*. At other values of $A$ the strain is $e_m(A)$.

## 3. The equation for a wall

Vary the displacement by $\delta v$, which vanishes outside a finite interval. Integrating by parts twice,

$$\delta\!\int\! F\,dx=\int\left(\frac{df}{de}-g\,e''\right)\delta v'\,dx=-\int\left(\frac{df}{de}-g\,e''\right)'\delta v\,dx .$$

Equilibrium therefore makes $df/de-g\,e''$ constant. This constant is the stress, which is zero by premise:

$$g\,e''=\frac{df}{de}. \tag{3}$$

Multiply by $e'$ and integrate. Far from the wall $e'\to0$ and $e\to e_\infty$, so

$$\frac g2\,e'^2=f(e)-f(e_\infty). \tag{4}$$

Equation (4) must hold at both ends of the bar. A static interface between austenite and martensite thus requires $f(0)=f(e_m)$, that is, $A=A_c$. A twin wall joins states of equal energy at any $A$ for which martensite exists; here I take $A<A_c$.

## 4. Austenite–martensite interface

At $A=A_c$, put $s=0$ and $e_m=e_0$ in (1). For an interface rising from $0$ to $e_0$, the positive root of (4) is

$$e'=\sqrt{\frac{C}{3g}}\;e\,(e_0^2-e^2).$$

With $u=e^2$ and $u'=2ee'$ this becomes a logistic equation:

$$u'=2\sqrt{\frac{C}{3g}}\;u\,(e_0^2-u).$$

Its rate is $2e_0^2\sqrt{C/(3g)}$. The boxed values in section 2 give $A_c=Ce_0^4/3$, so the rate equals $2\sqrt{A_c/g}$. Placing the origin where $e^2=e_0^2/2$,

$$\boxed{e^2=\frac{e_0^2}{1+\exp\!\left(-2x\sqrt{A_c/g}\right)}}\tag{5}$$

Shifts of $x$ and the reflections $x\to-x$ and $e\to-e$ give the other interfaces.

The interface energy per area is the integral of $F$, since both bulk phases have $f=0$. By (4) the integrand is $g\,e'^2$, so

$$\sigma=\int g\,e'\,de=\sqrt{\frac{gC}{3}}\int_0^{e_0}e\,(e_0^2-e^2)\,de=\frac{e_0^2}{4}\sqrt{gA_c}. \tag{6}$$

## 5. Twin wall

Now let $A<A_c$, so that $s>0$. For a wall rising from $-e_m$ to $e_m$, equations (1) and (4) give

$$e'=k\,(e_m^2-e^2)\sqrt{e^2+s},\qquad k=\sqrt{\frac{C}{3g}} .$$

Substitute $t=e/\sqrt{e^2+s}$. Then $t'=s\,e'/(e^2+s)^{3/2}$ and $e^2=s\,t^2/(1-t^2)$, which turn the equation into

$$t'=k\left[e_m^2-(e_m^2+s)\,t^2\right].$$

With $t=0$ at the centre $x=0$, the solution is

$$t=\frac{e_m}{\sqrt{e_m^2+s}}\tanh\frac xw,\qquad \frac1w=k\,e_m\sqrt{e_m^2+s} .$$

Return to $e$ and multiply numerator and denominator by $\cosh^2(x/w)$:

$$e^2=\frac{s\,e_m^2\sinh^2(x/w)}{e_m^2+s+s\sinh^2(x/w)} .$$

Dividing by $s$ and taking the root with the sign of $x$,

$$\boxed{e=e_m\frac{\sinh(x/w)}{\sqrt{\alpha+\sinh^2(x/w)}}}\tag{7}$$

Equation (2) turns the two constants into

$$\alpha=\frac{e_m^2+s}{s}=\frac{3r}{2r-1},\qquad w=\sqrt{\frac{4Cg}{B^2\,r(1+r)}} . \tag{8}$$

## 6. Why the wall splits

Equation (3) reads $g\,e''=e(A-Be^2+Ce^4)$. For $0<A<A_c$ the right side is positive at small positive $e$, so the slope *increases* on leaving the centre. It reaches its maximum at the strain $e_-$ of the energy barrier and then falls. By symmetry the wall has two steepest points. For $A\le0$ the right side is negative throughout $0<e<e_m$, and the steepest point is the centre.

Define the two half-points by $e^2=e_m^2/2$. Equation (7) puts them at $\sinh^2(x/w)=\alpha$, so their separation is

$$d=2w\,\mathrm{arsinh}\sqrt\alpha . \tag{9}$$

As $A\to A_c$ from below, $r\to1/2$ and $\alpha\to\infty$. Examine the profile at a fixed distance $y$ from the right half-point, $x=d/2+y$. The addition theorem gives

$$\frac{\sinh(x/w)}{\sqrt\alpha}=\cosh\frac yw+\sqrt{1+\frac1\alpha}\,\sinh\frac yw\;\longrightarrow\;e^{y/w}.$$

In the same limit (8) gives $w\to w_c=\sqrt{g/A_c}$, and $e_m\to e_0$. Equation (7) becomes

$$e^2\to\frac{e_0^2}{1+\exp(-2y/w_c)},$$

which is the interface (5). The left half is its mirror image with negative strain. At any fixed $x$, meanwhile, $e\to0$. The twin wall has become two austenite–martensite interfaces enclosing a layer of austenite.

The energy agrees. Relative to uniform martensite, the twin wall costs

$$\int g\,e'^2dx=2\sqrt{\frac{gC}{3}}\int_0^{e_m}(e_m^2-e^2)\sqrt{e^2+s}\;de ,$$

and for $s\to0$ this tends to $2\sigma$ by (6).

To see how fast the layer widens, let $\delta=(A_c-A)/A_c$. Then $r=\tfrac12\sqrt{1+3\delta}$, and (8) gives

$$\alpha=\frac{3\sqrt{1+3\delta}}{2\left(\sqrt{1+3\delta}-1\right)},\qquad \alpha\,\delta\to1 .$$

For large $\alpha$, $2\,\mathrm{arsinh}\sqrt\alpha-\ln(4\alpha)\to0$. Since $w-w_c$ vanishes in proportion to $\delta$, and $\delta\ln\delta\to0$,

$$d-w_c\ln\frac4\delta\to0 . \tag{10}$$

The separation diverges logarithmically at coexistence.

## 7. Numbers for a model In–Tl bar

Take $A=a(T-T_0)$ with $B$, $C$ and $g$ independent of temperature. All four parameters are assumed, so the results belong to this model and are not measured properties of In–Tl:

- $B$ = 2000 GPa
- $C$ = 4 × 10⁶ GPa
- $g$ = 5 GPa nm²
- $a$ = 0.01 GPa/K

Coexistence is at $A_c$ = 0.188 GPa, which is 18.75 K above $T_0$. Martensite persists up to 25.0 K above $T_0$. At coexistence the strain is $e_0$ = 0.0194, the interface length is $w_c$ = 5.16 nm, and the interface energy is $\sigma$ = 0.0908 mJ/m².

For three temperatures below coexistence, equations (8)–(10) give:

| Kelvin below coexistence | $e_m$ | $\alpha$ | $w$ (nm) | $d$ (nm) | $w_c\ln(4/\delta)$ (nm) |
|---|---|---|---|---|---|
| 10 | 0.0212 | 3.95 | 3.71 | 10.7 | 10.4 |
| 1 | 0.0196 | 21.0 | 4.91 | 21.9 | 22.3 |
| 0.1 | 0.0194 | 190 | 5.14 | 34.1 | 34.2 |

All three temperatures lie above $T_0$, so $A>0$ and each wall has two steepest points. From the first row to the last, $d$ more than triples while $w$ grows by less than half: the wall opens mainly by separating its two interfaces.